**Dirac enhancement of the hydrogen 1s density near the nucleus**

For a fixed point nucleus of charge Z, the Dirac-to-Schrödinger 1s density ratio is A² = [2/Γ(2γ+1)](2Zr)^(−2δ), with γ = √(1−(Zα)²), δ = 1−γ and r in Bohr radii. The program asserts symbolically that the closed solution satisfies both radial Dirac equations. It also integrates those equations numerically for very small charged spheres and asserts agreement with the predicted energy and density ratio for Z = 1 and Z = 80. Further assertions cover the small-Zα threshold law, the levelling off inside a proton-sized sphere, and the reduced-mass scaling of the Schrödinger density. The output puts the factor-e amplitude threshold for hydrogen at 10^(−16310.8) Bohr radii. At the proton's rms charge radius the enhancement is 0.030% in amplitude and 0.060% in density. For Z = 80 the threshold rises to 3.8 × 10⁻⁵ Å, and the prefactor omitted from the simple power-of-ten rule becomes important.

## Verification by program

```python
"""
Result under test: for a fixed point nucleus of charge Z, the ratio of the
normalized Dirac and Schroedinger 1s densities is
    A(r)^2 = 2/Gamma(2*gamma+1) * (2*Z*r)^(-2*delta),
    gamma = sqrt(1-(Z*alpha)^2), delta = 1-gamma.
The amplitude ratio A reaches e only near r = (C/Z)*10^(-K/Z^2) bohr,
    K = 2/(alpha^2 ln 10), C = exp(psi(3)+1/2)/2.
Atomic units inside the program: r in bohr, energy in hartree, c = 1/alpha.
g and f are the large and small radial components; eps = E-c^2.
The independent road is numerical integration of the radial Dirac equations
for a uniformly charged sphere of radius R, small or of proton size.
"""
import math
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq
from scipy.special import gammaln, digamma

c = const.value("inverse fine-structure constant")
bohr_in_angstrom = const.value("Bohr radius") * 1e10
hartree_in_ev = const.value("Hartree energy in eV")
proton_radius = (const.value("proton rms charge radius")
                 / const.value("Bohr radius"))
log_unit = math.log10(bohr_in_angstrom)


def small_exponent(Z):
    """delta = 1-gamma, written without cancellation."""
    x = (Z / c) ** 2
    return x / (1 + math.sqrt(1 - x))


def log_amplitude(Z, log_r):
    """Natural logarithm of A at radius exp(log_r)."""
    d = small_exponent(Z)
    log_norm = 0.5 * (math.log(2) - gammaln(3 - 2 * d))
    return log_norm - d * (math.log(2 * Z) + log_r)


def log_threshold_radius(Z, factor):
    """Natural logarithm of the radius at which A equals factor."""
    d = small_exponent(Z)
    log_norm = 0.5 * (math.log(2) - gammaln(3 - 2 * d))
    return -math.log(2 * Z) + (log_norm - math.log(factor)) / d


def sphere_ground_state(Z, R):
    """Dirac 1s state of a charged sphere: eps, density ratio, f/g."""
    r_start, r_match, r_far = 1e-3 * R, 1 / Z, 20 / Z
    options = dict(method="DOP853", rtol=1e-11, atol=1e-60,
                   dense_output=True)

    def rhs(x, y, eps, inside):
        r = math.exp(x)
        g, f, _ = y
        if inside:
            V = -Z / R * (1.5 - 0.5 * (r / R) ** 2)
        else:
            V = -Z / r
        w = (eps - V) / c
        return [r * (2 * c + w) * f, -2 * f - r * w * g,
                r ** 3 * (g * g + f * f)]

    def integrate(eps):
        f_start = -(eps + 1.5 * Z / R) * r_start / (3 * c)
        inner = solve_ivp(rhs, (math.log(r_start), math.log(R)),
                          [1.0, f_start, r_start ** 3 / 3],
                          args=(eps, True), **options)
        outer = solve_ivp(rhs, (math.log(R), math.log(r_match)),
                          inner.y[:, -1], args=(eps, False), **options)
        decay = math.sqrt(-eps * (2 + eps / c ** 2))
        g_far = math.exp(-20)
        f_far = -decay * g_far / (2 * c + eps / c)
        tail = -r_far ** 2 * g_far ** 2 / (2 * decay)
        inward = solve_ivp(rhs, (math.log(r_far), math.log(r_match)),
                           [g_far, f_far, tail],
                           args=(eps, False), **options)
        assert inner.success and outer.success and inward.success
        return inner, outer, inward

    def mismatch(eps):
        _, outer, inward = integrate(eps)
        return (outer.y[1, -1] / outer.y[0, -1]
                - inward.y[1, -1] / inward.y[0, -1])

    eps = brentq(mismatch, -0.65 * Z ** 2, -0.45 * Z ** 2,
                 xtol=1e-12 * Z ** 2, rtol=1e-13)
    inner, outer, inward = integrate(eps)
    scale = outer.y[0, -1] / inward.y[0, -1]
    norm = outer.y[2, -1] - scale ** 2 * inward.y[2, -1]

    def components(r):
        solution = inner.sol if r < R else outer.sol
        return solution(math.log(r))[:2]

    def density_ratio(r):
        g, f = components(r)
        schroedinger = 4 * Z ** 3 * math.exp(-2 * Z * r)
        return (g * g + f * f) / norm / schroedinger

    def component_ratio(r):
        g, f = components(r)
        return f / g

    return eps, density_ratio, component_ratio


# Closed solution inserted in both radial equations, valid at every r.
# With t = -f/g, gamma and Z/c are rational functions of t.
r_s, t_s, c_s = sp.symbols("r t c", positive=True)
gamma_s = (1 - t_s ** 2) / (1 + t_s ** 2)
Z_s = 2 * t_s * c_s / (1 + t_s ** 2)
eps_s = c_s ** 2 * (gamma_s - 1)
slope_s = sp.diff((gamma_s - 1) * sp.log(r_s) - Z_s * r_s, r_s)
w_s = (eps_s + Z_s / r_s) / c_s
assert sp.simplify(slope_s + t_s * (2 * c_s + w_s)) == 0
assert sp.simplify(-t_s * slope_s - 2 * t_s / r_s + w_s) == 0

# Hydrogen with an almost pointlike nucleus.
delta = small_exponent(1)
eps_h, ratio_h, component_h = sphere_ground_state(1, 1e-3 * proton_radius)
assert abs(eps_h / (-c ** 2 * delta) - 1) < 1e-7
for r in (proton_radius, 100 * proton_radius, 0.1):
    predicted = math.exp(2 * log_amplitude(1, math.log(r)))
    assert abs(ratio_h(r) - predicted) < 1e-6

# Heavy ion: here the factor-e radius can be reached numerically.
Z_heavy = 80
r_heavy = math.exp(log_threshold_radius(Z_heavy, math.e))
eps_80, ratio_80, component_80 = sphere_ground_state(Z_heavy, 1e-5 * r_heavy)
delta_80 = small_exponent(Z_heavy)
amplitude_80 = math.sqrt(ratio_80(r_heavy))
assert abs(eps_80 / (-c ** 2 * delta_80) - 1) < 1e-7
assert abs(amplitude_80 / math.e - 1) < 1e-5
assert abs(component_80(r_heavy) / (-delta_80 * c / Z_heavy) - 1) < 1e-5

# Threshold law with its prefactor; the remainder is of order (Z alpha)^2.
K = 2 * c ** 2 / math.log(10)
C = math.exp(digamma(3) + 0.5) / 2
charges = (1, 10, 20, 50, 80)
for Z in charges:
    approximate = math.log(C / Z) - K * math.log(10) / Z ** 2
    remainder = log_threshold_radius(Z, math.e) - approximate
    assert abs(remainder) < 0.1 * (Z / c) ** 2 + 1e-8

# Enhancement at the proton radius and its first-order estimate.
log_term = -math.log(2 * proton_radius)
amplitude_p = math.exp(log_amplitude(1, math.log(proton_radius)))
density_p = amplitude_p ** 2
first_order = 2 * delta * (log_term + digamma(3))
assert abs(first_order / (ratio_h(proton_radius) - 1) - 1) < 5e-3

# Proton-sized charged sphere: the growth must stop inside it.
R_sphere = math.sqrt(5 / 3) * proton_radius
mean_square = quad(lambda u: 3 * u ** 4, 0, 1)[0] * R_sphere ** 2
assert abs(math.sqrt(mean_square) / proton_radius - 1) < 1e-12
_, ratio_sphere, _ = sphere_ground_state(1, R_sphere)
sphere_center = ratio_sphere(1.001e-3 * R_sphere)
sphere_tenth = ratio_sphere(0.1 * R_sphere)
sphere_p = ratio_sphere(proton_radius)
point_growth = math.exp(2 * delta * math.log(100)) - 1
assert abs(sphere_tenth / sphere_center - 1) < 0.05 * point_growth
assert abs((sphere_center - 1) / (density_p - 1) - 1) < 0.3

# Reduced mass: density at the origin from the normalization integral.
mu = 1 / (1 + const.value("electron-proton mass ratio"))
norm_fixed = quad(lambda r: r * r * math.exp(-2 * r), 0, 40)[0]
norm_recoil = quad(lambda r: r * r * math.exp(-2 * mu * r), 0, 40)[0]
recoil_change = norm_fixed / norm_recoil - 1
assert abs(recoil_change - (mu ** 3 - 1)) < 1e-8
assert abs(recoil_change) > density_p - 1

log_e = log_threshold_radius(1, math.e) / math.log(10)
log_percent = log_threshold_radius(1, 1.01) / math.log(10)
amplitude_rule = math.exp(log_amplitude(1, -16300 * math.log(10)))

print(f"inverse fine-structure constant: {c:.6f} (no unit)")
print(f"Bohr radius: {bohr_in_angstrom:.6f} angstrom")
print(f"delta = 1-gamma, Z=1: {delta:.5e} (no unit)")
print(f"Dirac 1s energy, Z=1, matched: {eps_h*hartree_in_ev:.5f} eV")
print(f"K = 2/(alpha^2 ln 10): {K:.1f} (no unit)")
print(f"psi(3): {digamma(3):.4f} (no unit)")
print(f"C in r_e=(C/Z)10^(-K/Z^2) bohr: {C:.4f} (no unit)")
print(f"log10(r/angstrom) for A=e, Z=1: {log_e+log_unit:.2f}")
print(f"log10(r/bohr) for A=e, Z=1: {log_e:.2f}")
print(f"log10(r/angstrom) for A=1.01, Z=1: {log_percent+log_unit:.2f}")
print(f"A at 10^(-16300) bohr, Z=1: {amplitude_rule:.4f} (no unit)")
print("Thresholds A=e, as log10(r/angstrom):")
for Z in charges:
    exact = log_threshold_radius(Z, math.e) / math.log(10) + log_unit
    rule = -K / Z ** 2 + log_unit
    print(f"  Z={Z}: exact {exact:.3f}, rule without C/Z {rule:.3f}")
print(f"r_e for Z=80: {r_heavy*bohr_in_angstrom:.4e} angstrom")
print(f"A integrated numerically at that r_e: {amplitude_80:.5f} (no unit)")
print(f"proton rms radius: {proton_radius*bohr_in_angstrom:.4e} angstrom")
print(f"ln(1/(2r)) there, r in bohr: {log_term:.4f} (no unit)")
print(f"bare factor r^(gamma-1), r in bohr: {proton_radius**(-delta):.7f}")
print(f"A at proton radius: {amplitude_p:.7f} (no unit)")
print(f"A-1 at proton radius: {100*(amplitude_p-1):.5f} percent")
print(f"A^2-1 at proton radius: {100*(density_p-1):.5f} percent")
print(f"A^2-1, first-order estimate: {100*first_order:.5f} percent")
print(f"A^2-1, integrated: {100*(ratio_h(proton_radius)-1):.5f} percent")
print(f"charged-sphere radius: {R_sphere*bohr_in_angstrom:.4e} angstrom")
print(f"sphere, density excess at r_p: {100*(sphere_p-1):.5f} percent")
print(f"sphere, excess near centre: {100*(sphere_center-1):.5f} percent")
print(f"sphere, excess at 0.1 R: {100*(sphere_tenth-1):.5f} percent")
print(f"point density growth per 100-fold drop in r: {100*point_growth:.5f} percent")
print(f"reduced-mass density change: {100*recoil_change:.5f} percent")
print("finished without a failed check")
```

Running it gives:

```
inverse fine-structure constant: 137.035999 (no unit)
Bohr radius: 0.529177 angstrom
delta = 1-gamma, Z=1: 2.66260e-05 (no unit)
Dirac 1s energy, Z=1, matched: -13.60587 eV
K = 2/(alpha^2 ln 10): 16311.1 (no unit)
psi(3): 0.9228 (no unit)
C in r_e=(C/Z)10^(-K/Z^2) bohr: 2.0743 (no unit)
log10(r/angstrom) for A=e, Z=1: -16311.07
log10(r/bohr) for A=e, Z=1: -16310.80
log10(r/angstrom) for A=1.01, Z=1: -162.48
A at 10^(-16300) bohr, Z=1: 2.7165 (no unit)
Thresholds A=e, as log10(r/angstrom):
  Z=1: exact -16311.074, rule without C/Z -16311.391
  Z=10: exact -164.071, rule without C/Z -163.388
  Z=20: exact -42.039, rule without C/Z -41.054
  Z=50: exact -8.187, rule without C/Z -6.801
  Z=80: exact -4.423, rule without C/Z -2.825
r_e for Z=80: 3.7788e-05 angstrom
A integrated numerically at that r_e: 2.71828 (no unit)
proton rms radius: 8.4075e-06 angstrom
ln(1/(2r)) there, r in bohr: 10.3568 (no unit)
bare factor r^(gamma-1), r in bohr: 1.0002943
A at proton radius: 1.0003004 (no unit)
A-1 at proton radius: 0.03004 percent
A^2-1 at proton radius: 0.06008 percent
A^2-1, first-order estimate: 0.06007 percent
A^2-1, integrated: 0.06008 percent
charged-sphere radius: 1.0854e-05 angstrom
sphere, density excess at r_p: 0.05741 percent
sphere, excess near centre: 0.05680 percent
sphere, excess at 0.1 R: 0.05716 percent
point density growth per 100-fold drop in r: 0.02453 percent
reduced-mass density change: -0.16321 percent
finished without a failed check
```
